# Uniform Mole Fraction and Diffusive Flux in a Ternary Gas: a program that tests the result

```python
"""
Result under test: in a ternary ideal gas at uniform T and p, a species 1 with
grad x1 = 0 still has the molar diffusive flux
    J1 = -c x1 D23 (D13 - D12) grad(x2) / S,   S = x1 D23 + x2 D13 + x3 D12,
relative to the molar-average velocity.  For nonzero x1 and grad(x2) it vanishes only if D12 = D13.
Symbols: x mole fractions, c total molar density, Dij binary diffusivities,
J molar diffusive fluxes, u species velocities, F matrix in J = -c F grad x.
Species: 1 = SiH4, 2 = H2, 3 = N2.  The axis z runs from the H2-rich end (z = 0)
to the N2-rich end (z = L) of a closed tube.  SI units inside the program.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm


def flux_matrix(x1, x2, d12, d13, d23):
    """Derived closed formula for F (numbers or symbols)."""
    s = x1 * d23 + x2 * d13 + (1 - x1 - x2) * d12
    return [[d13 * (x1 * d23 + (1 - x1) * d12) / s, x1 * d23 * (d13 - d12) / s],
            [x2 * d13 * (d23 - d12) / s, d23 * (x2 * d13 + (1 - x2) * d12) / s]]


# ---------- inputs: rough typical values for a cold silane supply zone ----------
T = 300.0
torr = const.atm / 760
p = 10 * torr
c = p / (const.R * T)
L, radius = 0.10, 0.005
D12, D13, D23 = 45e-4, 12e-4, 60e-4
M = np.array([32.12e-3, 2.016e-3, 28.01e-3])
x_mid = np.array([0.05, 0.475, 0.475])
amplitude = 0.425
k = np.pi / L
grad_x2 = -amplitude * k


# ---------- road 1: symbolic solution of the Maxwell-Stefan equations ----------
a1, a2, b12, b13, b23 = sp.symbols("x1 x2 D12 D13 D23", positive=True)
g1, g2, j1, j2 = sp.symbols("g1 g2 j1 j2")
a3, j3 = 1 - a1 - a2, -j1 - j2
balance1 = g1 - (a1 * j2 - a2 * j1) / b12 - (a1 * j3 - a3 * j1) / b13
balance2 = g2 - (a2 * j1 - a1 * j2) / b12 - (a2 * j3 - a3 * j2) / b23
solution = sp.solve([balance1, balance2], [j1, j2], dict=True)[0]
F_symbolic = flux_matrix(a1, a2, b12, b13, b23)
for row, flux in enumerate((j1, j2)):
    formula = -F_symbolic[row][0] * g1 - F_symbolic[row][1] * g2
    assert sp.simplify(solution[flux] - formula) == 0


# ---------- road 2: relaxation of the species momentum equations ----------
def relax(x, grad, diff, masses, start=None):
    """Velocities after 40 slowest relaxation times, and that relaxation time."""
    x, grad, masses = map(np.asarray, (x, grad, masses))
    n = len(x)
    rho = c * x * masses
    friction = p * np.outer(x, x) / diff
    A = (friction - np.diag(friction.sum(axis=1))) / rho[:, None]
    slowest = np.sort(np.abs(np.linalg.eigvals(A)))[1]
    augmented = np.zeros((n + 1, n + 1))
    augmented[:n, :n] = A
    augmented[:n, n] = -p * grad / rho
    state = np.append(np.zeros(n) if start is None else start, 1.0)
    return (expm(augmented * 40 / slowest) @ state)[:n], 1 / slowest


def diffusivity_table(d12, d13, d23):
    return np.array([[np.inf, d12, d13], [d12, np.inf, d23], [d13, d23, np.inf]])


gradients = np.array([0.0, grad_x2, -grad_x2])
u_mass, t_inertia = relax(x_mid, gradients, diffusivity_table(D12, D13, D23), M)
u_molar = u_mass - x_mid @ u_mass
J = c * x_mid * u_molar
F = np.array(flux_matrix(x_mid[0], x_mid[1], D12, D13, D23))
J_formula = -c * F[:, 1] * grad_x2
assert np.allclose(J[:2], J_formula, rtol=1e-6)
assert abs(x_mid @ (M * u_mass)) < 1e-6 * np.max(M * abs(u_mass))
weights = np.array([x_mid[1] / D12, x_mid[2] / D13])
u1_weighted = weights @ u_molar[1:] / weights.sum()
assert np.isclose(u_molar[0], u1_weighted, rtol=1e-6)
ratio = x_mid[0] * (D13 - D12) / (x_mid[1] * D13 + (x_mid[0] + x_mid[2]) * D12)
assert np.isclose(J[0] / J[1], ratio, rtol=1e-6)
assert J[0] * J[2] > 0 > J[0] * J[1]

# Exchanged friction partners: in the molar frame species 1 must now follow H2.
u_swap, _ = relax(x_mid, gradients, diffusivity_table(D13, D12, D23), M)
u_swap = u_swap - x_mid @ u_swap
assert u_swap[0] * u_swap[1] > 0

# Equal diffusivities: no flux in the molar frame, but a flux in the mass frame.
u_equal, _ = relax(x_mid, gradients, diffusivity_table(D12, D12, D23), M)
u_equal_molar = u_equal - x_mid @ u_equal
assert abs(u_equal_molar[0]) < 1e-6 * abs(u_equal_molar[1])
assert abs(u_equal[0]) > 0.05 * abs(u_equal_molar[1])

# Trace limit: the drift velocity stays finite.
x_trace = np.array([1e-8, 0.5 - 5e-9, 0.5 - 5e-9])
u_trace, _ = relax(x_trace, gradients, diffusivity_table(D12, D13, D23), M)
u1_trace = u_trace[0] - x_trace @ u_trace
trace_formula = -D23 * (D13 - D12) / (0.5 * D13 + 0.5 * D12) * grad_x2
assert np.isclose(u1_trace, trace_formula, rtol=1e-5)

# Binary gas: Fick's law, and no relative motion without a gradient.
pair = np.array([[np.inf, D12], [D12, np.inf]])
x_pair = np.array([0.3, 0.7])
u_pair, _ = relax(x_pair, [5.0, -5.0], pair, M[:2])
assert np.isclose(x_pair[0] * (u_pair[0] - x_pair @ u_pair), -D12 * 5.0, rtol=1e-6)
u_pair, _ = relax(x_pair, [0.0, 0.0], pair, M[:2], start=[1.0, -1.0])
assert abs(u_pair[0] - u_pair[1]) < 1e-8


# ---------- road 3: closed tube, friction equations solved at every face ----------
def face_fluxes(x1, x2, dx1, dx2, d12, d13, d23):
    """J/c of species 1 and 2 from a numerical solve of the friction balance."""
    x3 = 1 - x1 - x2
    B = np.empty((len(x1), 2, 2))
    B[:, 0, 0] = x2 / d12 + (x1 + x3) / d13
    B[:, 0, 1] = x1 * (1 / d13 - 1 / d12)
    B[:, 1, 0] = x2 * (1 / d23 - 1 / d12)
    B[:, 1, 1] = x1 / d12 + (x2 + x3) / d23
    right = -np.stack([dx1, dx2], axis=1)[:, :, None]
    return np.linalg.solve(B, right)[:, :, 0]


def tube_rate(t, y, diffs):
    n = len(y) // 2
    h = L / n
    x1, x2 = y[:n], y[n:]
    inner = face_fluxes((x1[1:] + x1[:-1]) / 2, (x2[1:] + x2[:-1]) / 2,
                        np.diff(x1) / h, np.diff(x2) / h, *diffs)
    flux = np.zeros((n + 1, 2))
    flux[1:-1] = inner
    return -(np.diff(flux, axis=0) / h).T.ravel()


def start_profile(n, amp):
    z = (np.arange(n) + 0.5) * L / n
    return np.concatenate([np.full(n, x_mid[0]), x_mid[1] + amp * np.cos(k * z)])


def run_tube(n, amp, diffs, times):
    result = solve_ivp(tube_rate, (0, times[-1]), start_profile(n, amp), method="BDF",
                       t_eval=times, args=(diffs,), rtol=1e-7, atol=1e-10)
    assert result.success
    return result.y[:n], result.y[n:]


diffs = (D12, D13, D23)
times = np.linspace(0, 1.5, 601)
n_fine = 80
x1_coarse, _ = run_tube(40, amplitude, diffs, times)
x1, x2 = run_tube(n_fine, amplitude, diffs, times)
assert np.allclose(x1.mean(axis=0), x_mid[0], atol=1e-8)
peak_index = np.argmax(x1[0])
peak, t_peak = x1[0, peak_index], times[peak_index]
low_index = np.argmin(x1[-1])
mesh_shift = abs(peak - x1_coarse[0].max())
assert mesh_shift < 0.01 * (peak - x_mid[0])

# Initial rate of change at the midplane.
half = n_fine // 2
S = x_mid @ np.array([D23, D13, D12])
rate_formula = -x_mid[0] * D23 * (D13 - D12) ** 2 * grad_x2 ** 2 / S ** 2
rate_start = tube_rate(0, start_profile(n_fine, amplitude), diffs)
rate_numeric = rate_start[half - 1:half + 1].mean()
assert np.isclose(rate_numeric, rate_formula, rtol=0.01)

# Uphill flow, then zero flux at a nonzero gradient, then return.
h = L / n_fine
mid_gradient = (x1[half] - x1[half - 1]) / h
mid_flux = c * face_fluxes((x1[half] + x1[half - 1]) / 2, (x2[half] + x2[half - 1]) / 2,
                           mid_gradient, (x2[half] - x2[half - 1]) / h, *diffs)[:, 0]
top_share = x1[:half].sum(axis=0) / x1.sum(axis=0)
turn = np.argmax(top_share)
assert 5 < turn < len(times) - 5
assert np.all(mid_gradient[3:turn - 2] < 0) and np.all(mid_flux[3:turn - 2] < 0)
assert abs(mid_flux[turn]) < 0.03 * abs(mid_flux[0]) and mid_gradient[turn] < 0
assert np.all(mid_flux[turn + 3:] > 0)

# Equal friction partners leave species 1 uniform.
x1_equal, _ = run_tube(40, amplitude, (D12, D12, D23), times)
assert np.max(abs(x1_equal - x_mid[0])) < 1e-7

# Two-mode formula against a small-amplitude simulation.
slow, fast = np.sort(np.linalg.eigvals(F).real)
t_mode = np.log(fast / slow) / (k ** 2 * (fast - slow))
mode_gain = F[0, 1] * (np.exp(-fast * k ** 2 * t_mode)
                       - np.exp(-slow * k ** 2 * t_mode)) / (fast - slow)
mode_times = np.array([0.5, 0.95, 1.0, 1.05, 1.5]) * t_mode
x1_small, _ = run_tube(n_fine, 0.01, diffs, mode_times)
small_response = (x1_small[0] - x1_small[-1]) / 2
assert np.isclose(small_response[2], 0.01 * mode_gain, rtol=0.005)
assert np.argmax(small_response) == 2
half_difference = (x1[0] - x1[-1]).max() / 2

# ---------- size of neglected effects (rough coefficients) ----------
changes = []
for s12 in (0.9, 1.1):
    for s13 in (0.9, 1.1):
        for s23 in (0.9, 1.1):
            varied = flux_matrix(x_mid[0], x_mid[1], s12 * D12, s13 * D13, s23 * D23)
            changes.append(abs(varied[0][1] / F[0, 1] - 1))
thermal_factor, delta_T, viscosity = 0.3, 3.0, 1.5e-5
thermal_shift = x_mid[0] * thermal_factor * delta_T / T
gravity_shift = x_mid[0] * M[0] * const.g * L / (const.R * T)
density_gradient = c * abs(M[1] - M[2]) * abs(grad_x2)
rayleigh = const.g * density_gradient * radius ** 4 / (viscosity * slow)
speed_h2 = np.sqrt(8 * const.R * T / (np.pi * M[1]))
knudsen = 3 * D23 / speed_h2 / (2 * radius)
slip = abs(J @ np.sqrt(M)) / (c * x_mid @ np.sqrt(M))
slip_pressure = 8 * viscosity * slip * L / radius ** 2 / p
slip_dispersion = (slip * radius / D13) ** 2 / 48

# ---------- output ----------
print(f"temperature {T:.0f} K, pressure {p/torr:.0f} Torr")
print(f"total molar density c = {c:.4f} mol/m3")
print(f"tube length {L*100:.0f} cm, radius {radius*100:.1f} cm")
print(f"D12 (SiH4-H2) = {D12*1e4:.0f} cm2/s")
print(f"D13 (SiH4-N2) = {D13*1e4:.0f} cm2/s")
print(f"D23 (H2-N2) = {D23*1e4:.0f} cm2/s")
print("molar masses SiH4, H2, N2 =", np.round(M * 1e3, 3), "g/mol")
print("midplane mole fractions SiH4, H2, N2 =", x_mid)
print(f"H2 cosine amplitude = {amplitude:.3f}")
print(f"midplane H2 gradient = {grad_x2/100:.4f} per cm")
print(f"S at midplane = {S*1e4:.3f} cm2/s")
print(f"F11, F12 = {F[0,0]*1e4:.3f}, {F[0,1]*1e4:.3f} cm2/s")
print(f"F21, F22 = {F[1,0]*1e4:.3f}, {F[1,1]*1e4:.3f} cm2/s")
print("start fluxes J of SiH4, H2, N2 =", np.round(J * 1e3, 3), "mmol/(m2 s)")
print(f"flux ratio J1/J2 = {J[0]/J[1]:.5f}")
print("velocities in molar frame =", np.round(u_molar * 100, 2), "cm/s")
print("velocities in mass frame =", np.round(u_mass * 100, 2), "cm/s")
print(f"trace SiH4 velocity in molar frame = {u1_trace*100:.2f} cm/s")
print(f"if D13 = D12: SiH4 velocity in mass frame = {u_equal[0]*100:.2f} cm/s")
print(f"initial midplane dx1/dt, formula = {rate_formula:.5f} per s")
print(f"initial midplane dx1/dt, simulation = {rate_numeric:.5f} per s")
print(f"highest x1 at H2 end = {peak:.5f} at {t_peak:.3f} s")
print(f"relative enrichment there = {(peak/x_mid[0]-1)*100:.1f} %")
print(f"lowest x1 at N2 end = {x1[-1,low_index]:.5f} at {times[low_index]:.3f} s")
print(f"relative change there = {(x1[-1,low_index]/x_mid[0]-1)*100:.1f} %")
print(f"mesh shift of highest x1, 40 to 80 cells = {mesh_shift:.1e}")
print(f"zero midplane SiH4 flux at {times[turn]:.3f} s")
print(f"SiH4 gradient at that time = {mid_gradient[turn]/100:.5f} per cm")
print(f"SiH4 share in H2-side half then = {top_share[turn]*100:.2f} %")
print(f"eigenvalues of F = {slow*1e4:.2f}, {fast*1e4:.2f} cm2/s")
print(f"two-mode peak time = {t_mode:.3f} s")
print(f"two-mode x1 amplitude = {amplitude*mode_gain:.5f}")
print(f"simulated half end-to-end x1 difference = {half_difference:.5f}")
print(f"midplane momentum relaxation time = {t_inertia:.2e} s")
print(f"largest flux change for 10 % errors in D = {max(changes)*100:.0f} %")
print(f"thermal diffusion: factor {thermal_factor}, dT = {delta_T:.0f} K (rough)")
print(f"thermal-diffusion x1 difference = {thermal_shift:.1e}")
print(f"gravity-settling x1 difference, upper size = {gravity_shift:.1e}")
print(f"viscosity used (rough) = {viscosity:.1e} Pa s")
print(f"midplane Rayleigh number on tube radius = {rayleigh:.3f}")
print(f"Knudsen number on tube diameter = {knudsen:.1e}")
print(f"midplane molar-average slip speed at wall = {slip*100:.1f} cm/s")
print(f"slip-driven pressure difference / p, upper size = {slip_pressure:.1e}")
print(f"midplane slip-driven dispersion / D13 = {slip_dispersion:.1e}")
print("PASS")
```

Printed output:

```
temperature 300 K, pressure 10 Torr
total molar density c = 0.5345 mol/m3
tube length 10 cm, radius 0.5 cm
D12 (SiH4-H2) = 45 cm2/s
D13 (SiH4-N2) = 12 cm2/s
D23 (H2-N2) = 60 cm2/s
molar masses SiH4, H2, N2 = [32.12   2.016 28.01 ] g/mol
midplane mole fractions SiH4, H2, N2 = [0.05  0.475 0.475]
H2 cosine amplitude = 0.425
midplane H2 gradient = -0.1335 per cm
S at midplane = 30.075 cm2/s
F11, F12 = 18.254, -3.292 cm2/s
F21, F22 = 2.843, 58.504 cm2/s
start fluxes J of SiH4, H2, N2 = [ -2.349  41.751 -39.402] mmol/(m2 s)
flux ratio J1/J2 = -0.05627
velocities in molar frame = [ -8.79  16.44 -15.52] cm/s
velocities in mass frame = [ 4.12 29.35 -2.61] cm/s
trace SiH4 velocity in molar frame = -9.28 cm/s
if D13 = D12: SiH4 velocity in mass frame = 12.91 cm/s
initial midplane dx1/dt, formula = -0.06439 per s
initial midplane dx1/dt, simulation = -0.06433 per s
highest x1 at H2 end = 0.06658 at 0.230 s
relative enrichment there = 33.2 %
lowest x1 at N2 end = 0.03791 at 0.348 s
relative change there = -24.2 %
mesh shift of highest x1, 40 to 80 cells = 1.4e-05
zero midplane SiH4 flux at 0.292 s
SiH4 gradient at that time = -0.00422 per cm
SiH4 share in H2-side half then = 58.82 %
eigenvalues of F = 18.49, 58.27 cm2/s
two-mode peak time = 0.292 s
two-mode x1 amplitude = 0.01408
simulated half end-to-end x1 difference = 0.01407
midplane momentum relaxation time = 2.35e-08 s
largest flux change for 10 % errors in D = 21 %
thermal diffusion: factor 0.3, dT = 3 K (rough)
thermal-diffusion x1 difference = 1.5e-04
gravity-settling x1 difference, upper size = 6.3e-07
viscosity used (rough) = 1.5e-05 Pa s
midplane Rayleigh number on tube radius = 0.041
Knudsen number on tube diameter = 1.0e-03
midplane molar-average slip speed at wall = 8.8 cm/s
slip-driven pressure difference / p, upper size = 3.2e-05
midplane slip-driven dispersion / D13 = 2.8e-03
PASS
```
